**Occupation of a vibration excited and damped by tunnelling electrons**

For one orbital with an energy-independent spectral weight and equal widths to two cold leads, weak coupling and no external damping, the program tests \(n=(eV/\hbar\omega-1)/4\) above threshold, where \(n\) is the mean number of quanta, \(V\) the bias and \(\omega\) the vibrational frequency. It evolves finite leads in time, starting filled and uncoupled, and asserts that the resulting force spectra of the symmetric level agree with the scattering formula within 2%. For a quantum of 0.1 and a bias of 0.3 in common energy units, this gives \(n=0.515\) against 0.500 from the flat-orbital formula, and 0.386 against 0.375 for widths in the ratio 3:1. Two-site junctions give 0.967 for a bond mode and 0.225 for a tilt mode, which confirms that symmetry alone does not fix the factor 1/4. Further assertions cover the stationary rate equation with and without external loss, the warm-lead formula, and the approach of a damped-oscillator integral to \(2n+1\) as the damping falls. In the example, a 40 meV mode at 0.20 V has \(n=1.00\) for a flat orbital and 0.998 with the full Lorentzian. Assumed external lifetimes of 100 ps and 10 ps lower the flat-orbital value to 0.82 and 0.31.

## Numerical check

```python
# Result under test: a vibration coupled to one orbital between two equal leads,
# with a spectral weight that does not depend on energy (flat orbital), and
# damped only by electrons, has at zero temperature and weak coupling the occupation
#   n = (eV/(hbar omega) - 1)/4  for eV > hbar omega, and 0 below.
# Symbols: w = hbar*omega, V = bias energy eV, gL, gR = level widths to the leads,
# eps = orbital energy from the midpoint of the Fermi levels, lam = coupling in
# lam*(b + b^dagger)*(electron number), S(nu) = spectrum of the orbital-number
# fluctuation; S(+w) takes a quantum from the mode, S(-w) gives one to it.
# Energies are in eV in the example, and in arbitrary common units in lead tests.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

kB = const.k / const.e
hbar = const.hbar / const.e


def n_flat(V, w):
    return max(0.0, (V / w - 1) / 4)


def spectral(E, eps, g_lead, g_total):
    return g_lead / ((E - eps)**2 + g_total**2 / 4)


def noise_cold(nu, V, eps, gL, gR):
    """S(nu) per spin at zero temperature, full energy dependence."""
    x, wt = np.polynomial.legendre.leggauss(40)
    mu, g, total = (V / 2, -V / 2), (gL, gR), 0.0
    for a in range(2):
        for b in range(2):
            lo, hi = mu[b] - nu, mu[a]
            if hi > lo:
                E = (hi + lo) / 2 + (hi - lo) / 2 * x
                total += (hi - lo) / 2 * np.sum(
                    wt * spectral(E, eps, g[a], gL + gR)
                    * spectral(E + nu, eps, g[b], gL + gR))
    return total / (2 * np.pi)


def noise_warm(nu, V, eps, gL, gR, T):
    """S(nu) per spin with Fermi functions at temperature T (kelvin)."""
    E = np.linspace(-2, 2, 80001)
    mu, g, total = (V / 2, -V / 2), (gL, gR), 0.0
    for a in range(2):
        for b in range(2):
            filled = expit(-(E - mu[a]) / (kB * T))
            empty = expit((E + nu - mu[b]) / (kB * T))
            total += np.sum(spectral(E, eps, g[a], gL + gR) * filled * empty
                            * spectral(E + nu, eps, g[b], gL + gR))
    return total * (E[1] - E[0]) / (2 * np.pi)


def occupation(up, down):
    return up / (down - up)


def noise_from_leads(h, M, gL, gR, V, w):
    """S(w), S(-w) of sum M_ij d_i^+ d_j from time evolution of finite leads that
    start filled and uncoupled; left lead on first site, right lead on last."""
    n_lev, W, ns = 400, 5.0, len(h)
    step = 2 * W / n_lev
    lev = -W + (np.arange(n_lev) + 0.5) * step
    H = np.diag(np.concatenate([np.zeros(ns), lev, lev]))
    H[:ns, :ns] = h
    H[0, ns:ns + n_lev] = H[ns:ns + n_lev, 0] = np.sqrt(gL * step / (2 * np.pi))
    H[ns - 1, ns + n_lev:] = np.sqrt(gR * step / (2 * np.pi))
    H[ns + n_lev:, ns - 1] = H[ns - 1, ns + n_lev:]
    E, U = np.linalg.eigh(H)
    dt, t_start, sigma = 0.2, 15.0, 0.02
    tau = dt * np.arange(1001)
    phase = np.exp(-1j * np.outer(t_start + tau, E))
    u = [(phase * U[i]) @ U[ns:].T for i in range(ns)]
    occ = np.concatenate([lev < V / 2, lev < -V / 2])
    C = np.zeros(len(tau), complex)
    for i in range(ns):
        for j in range(ns):
            for k in range(ns):
                for m in range(ns):
                    if M[i, j] * M[k, m] != 0:
                        hole = u[i][:, occ].conj() @ u[m][0, occ]
                        part = u[j][:, ~occ] @ u[k][0, ~occ].conj()
                        C += M[i, j] * M[k, m] * hole * part
    weight = dt * np.exp(-(sigma * tau)**2 / 2)
    weight[0] /= 2
    return [2 * np.real(np.sum(np.exp(1j * s * w * tau) * C * weight))
            for s in (1, -1)]


def prefactor(h, M, gL, gR):
    """Weight of lead-to-lead scattering over the total, at the Fermi energy."""
    ns = len(h)
    GL, GR = np.zeros((ns, ns)), np.zeros((ns, ns))
    GL[0, 0], GR[-1, -1] = gL, gR
    G = np.linalg.inv(-h + 0.5j * (GL + GR))
    A = [G @ X @ G.conj().T for X in (GL, GR)]
    T = np.array([[np.trace(M @ a @ M @ b).real for b in A] for a in A])
    return T[0, 1] / T.sum()


# --- Force spectra from finite leads against the derived occupations
wt_, Vt = 0.1, 0.3
one, zero = np.ones((1, 1)), np.zeros((1, 1))
down, up = noise_from_leads(zero, one, 1.0, 1.0, Vt, wt_)
assert abs(down / noise_cold(wt_, Vt, 0, 1, 1) - 1) < 0.02
assert abs(up / noise_cold(-wt_, Vt, 0, 1, 1) - 1) < 0.02
n_sym = occupation(up, down)
# the difference from the flat-orbital formula comes mainly from the finite level width
assert abs(n_sym / n_flat(Vt, wt_) - 1) < 0.05
down, up = noise_from_leads(zero, one, 1.5, 0.5, Vt, wt_)
n_asym = occupation(up, down)
n_asym_formula = 1.5 * 0.5 / 2.0**2 * (Vt / wt_ - 1)
assert abs(n_asym / n_asym_formula - 1) < 0.05
down, up = noise_from_leads(zero, one, 1.0, 1.0, 0.05, wt_)
n_below = occupation(up, down)
assert abs(n_below) < 0.003

# --- Mirror-symmetric two-site junctions whose prefactor is not 1/4
bond = np.array([[0.0, 1.0], [1.0, 0.0]])
tilt = np.diag([1.0, -1.0])
two_site = []
for hop, M in ((1.0, bond), (0.25, tilt)):
    chi = prefactor(-hop * bond, M, 2.0, 2.0)
    down, up = noise_from_leads(-hop * bond, M, 2.0, 2.0, Vt, wt_)
    n_num = occupation(up, down)
    assert abs(n_num / (chi * (Vt / wt_ - 1)) - 1) < 0.08
    two_site.append((chi, n_num))
assert abs(two_site[0][0] - 0.5) < 1e-10
assert abs(prefactor(zero, one, 1.0, 1.0) - 0.25) < 1e-10

# --- Worked example
w, V, gL, gR, eps, lam, T = 0.040, 0.20, 1.0, 1.0, 0.5, 0.030, 4.2
n0 = n_flat(V, w)
for bias in (0.03, 0.05, 0.2, 0.4):
    wide = occupation(noise_cold(-w, bias, eps, 100, 100),
                      noise_cold(w, bias, eps, 100, 100))
    assert abs(wide - n_flat(bias, w)) < 1e-3

A_sum = spectral(0.0, eps, gL + gR, gL + gR)
gamma = lam**2 * A_sum**2 * w / np.pi            # hbar times damping rate, eV
gamma_full = 2 * lam**2 * (noise_cold(w, V, eps, gL, gR)
                           - noise_cold(-w, V, eps, gL, gR))
assert abs(gamma_full / gamma - 1) < 0.1         # orbital is not perfectly flat
A_wide = spectral(0.0, eps, 200, 200)
wide_diff = 2 * (noise_cold(w, V, eps, 100, 100) - noise_cold(-w, V, eps, 100, 100))
assert abs(wide_diff / (A_wide**2 * w / np.pi) - 1) < 1e-3


def ladder(up, down, size=150):
    """Stationary populations of the vibrational ladder from its rate matrix."""
    K = np.zeros((size, size))
    for m in range(size - 1):
        K[m + 1, m] += (m + 1) * up
        K[m, m] -= (m + 1) * up
        K[m, m + 1] += (m + 1) * down
        K[m + 1, m + 1] -= (m + 1) * down
    K[-1] = 1.0
    rhs = np.zeros(size)
    rhs[-1] = 1.0
    return np.linalg.solve(K, rhs)


rate_up = noise_cold(-w, V, eps, 100, 100)
rate_down = noise_cold(w, V, eps, 100, 100)
rung = np.arange(150)
P = ladder(rate_up / rate_down, 1.0)
assert abs(P @ rung - n0) < 1e-3
assert np.allclose(P[:8], (n0 / (n0 + 1))**rung[:8] / (n0 + 1), atol=1e-3)
up_e, down_e = gamma * n0, gamma * (n0 + 1)
n_ext = {}
for life_ps in (100, 10):
    g_ext = hbar / (life_ps * 1e-12)
    n_ext[life_ps] = n0 * gamma / (gamma + g_ext)
    P_ext = ladder(up_e / down_e, (down_e + g_ext) / down_e)
    assert abs(P_ext @ rung - n_ext[life_ps]) < 1e-8


# --- Oscillator driven by the full force spectrum, no Markov or secular step
def x_squared(damp, v):
    """Mean of (b+b^dagger)^2; frequency unit omega, damping damp, bias v."""
    def f(y):
        s = damp * (2 * y + abs(y + v) + abs(y - v)) / 8
        return 4 * s / ((1 - y * y)**2 + (damp * y)**2) / np.pi
    cuts = [0, 0.5, 1 - 20 * damp, 1 - 3 * damp, 1, 1 + 3 * damp,
            1 + 20 * damp, 2, v, np.inf]
    return sum(quad(f, a, b, epsabs=1e-10, epsrel=1e-10, limit=200)[0]
               for a, b in zip(cuts[:-1], cuts[1:]))


err_strong = abs(x_squared(1e-2, V / w) - (2 * n0 + 1))
err_weak = abs(x_squared(1e-3, V / w) - (2 * n0 + 1))
assert err_strong < 0.01 and err_weak < 0.2 * err_strong
shift_damping = (x_squared(gamma / w, V / w) - (2 * n0 + 1)) / 2


# --- Warm leads
def n_warm_flat(V, w, T):
    def window(x):
        return x / -np.expm1(-x / (kB * T))
    return (2 * window(-w) + window(V - w) + window(-V - w)) / (4 * w)


warm_wide = occupation(noise_warm(-w, V, eps, 100, 100, 300),
                       noise_warm(w, V, eps, 100, 100, 300))
assert abs(warm_wide / n_warm_flat(V, w, 300) - 1) < 1e-3
n_planck = 1 / np.expm1(w / (kB * 300))
assert abs(n_warm_flat(1e-7, w, 300) / n_planck - 1) < 1e-4


# --- Sizes of neglected effects
def n_orbital(V):
    return occupation(noise_cold(-w, V, eps, gL, gR), noise_cold(w, V, eps, gL, gR))


n_42 = occupation(noise_warm(-w, V, eps, gL, gR, T), noise_warm(w, V, eps, gL, gR, T))
assert abs(n_42 - n_orbital(V)) < 0.01


def charge(level, bias):
    """Electrons on the orbital, both spins."""
    return sum(0.5 + np.arctan((mu - level) / ((gL + gR) / 2)) / np.pi
               for mu in (bias / 2, -bias / 2))


chi_static = -(charge(eps + 1e-4, V) - charge(eps - 1e-4, V)) / 2e-4
soft = w * (np.sqrt(1 - 2 * chi_static * lam**2 / w) - 1)
hartree = 1.0 * (charge(eps, V) - charge(eps, 0.0))
T_eff = w / (kB * np.log(1 + 1 / n0))
transmission = gL * gR / (eps**2 + (gL + gR)**2 / 4)
current = 2 * const.e**2 / const.h * transmission * V
high = (n0 / (n0 + 1))**25

print("LEAD TESTS (quantum 0.1, bias 0.3, common energy unit)")
print(f"symmetric level: n from leads {n_sym:.4f}, formula {n_flat(Vt, wt_):.4f}")
print(f"widths 3:1: n from leads {n_asym:.4f}, formula {n_asym_formula:.4f}")
print(f"symmetric level, bias 0.05 (below threshold): n {n_below:.5f}")
print(f"two sites, bond mode: prefactor {two_site[0][0]:.4f}, n {two_site[0][1]:.4f}")
print(f"two sites, tilt mode: prefactor {two_site[1][0]:.4f}, n {two_site[1][1]:.4f}")
print("  (each two-site width 2; hopping 1 for bond mode, 0.25 for tilt mode)")
print("EXAMPLE INPUTS")
print(f"vibrational quantum {w*1e3:.1f} meV; bias {V:.2f} V; leads {T:.1f} K")
print(f"widths {gL:.2f} and {gR:.2f} eV; orbital {eps:.2f} eV; coupling {lam*1e3:.1f} meV")
print("EXAMPLE RESULTS")
print(f"emission window {(V-w)*1e3:.1f} meV; absorption sum {(V+3*w)*1e3:.1f} meV")
print(f"difference of windows {4*w*1e3:.1f} meV")
print(f"occupation n, flat orbital, 0 K: {n0:.4f}")
print(f"total orbital spectral weight A_L+A_R: {A_sum:.4f} 1/eV")
print(f"electronic damping hbar*gamma: {gamma*1e3:.5f} meV; ratio to quantum {gamma/w:.2e}")
print(f"electronic lifetime 1/gamma: {hbar/gamma*1e12:.2f} ps")
print(f"upward rate from ground state: {gamma*n0/hbar*1e-9:.2f} 1/ns")
print(f"downward rate from first rung: {gamma*(n0+1)/hbar*1e-9:.2f} 1/ns")
print(f"effective mode temperature: {T_eff:.1f} K")
print(f"elastic transmission {transmission:.3f}; current {current*1e6:.2f} uA")
print("BIAS TABLE: bias (V), n flat, n with energy-dependent orbital")
for bias in (0.03, 0.04, 0.08, 0.12, 0.20, 0.30):
    print(f"  {bias:.2f}  {n_flat(bias, w):.4f}  {n_orbital(bias):.4f}")
print("NEGLECTED EFFECTS AT 0.20 V")
print(f"energy-dependent orbital, 0 K: n {n_orbital(V):.4f}; at 4.2 K: n {n_42:.4f}")
print(f"leads at 300 K, flat: n {n_warm_flat(V, w, 300):.4f}; no bias: n {n_planck:.4f}")
print(f"widths 2:1, flat: n {2/9*(V/w-1):.4f}")
print(f"external lifetime 100 ps: n {n_ext[100]:.4f}; 10 ps: n {n_ext[10]:.4f}")
print(f"mode softening by electrons: {soft*1e3:.3f} meV")
print(f"finite damping, change of (<x^2>-1)/2: {shift_damping:.2e}")
print(f"same change at damping/quantum 0.01: {-err_strong/2 if x_squared(1e-2, V/w) < 2*n0+1 else err_strong/2:.2e}")
print(f"rms level fluctuation: {lam*np.sqrt(2*n0+1)*1e3:.1f} meV")
print(f"level shift for 1 eV repulsion, both spins, not self-consistent: {hartree*1e3:.2f} meV")
print(f"probability of 25 or more quanta (1 eV): {high:.2e}")
print("tests ok")
```

Output:

```
LEAD TESTS (quantum 0.1, bias 0.3, common energy unit)
symmetric level: n from leads 0.5148, formula 0.5000
widths 3:1: n from leads 0.3860, formula 0.3750
symmetric level, bias 0.05 (below threshold): n 0.00086
two sites, bond mode: prefactor 0.5000, n 0.9671
two sites, tilt mode: prefactor 0.1107, n 0.2252
  (each two-site width 2; hopping 1 for bond mode, 0.25 for tilt mode)
EXAMPLE INPUTS
vibrational quantum 40.0 meV; bias 0.20 V; leads 4.2 K
widths 1.00 and 1.00 eV; orbital 0.50 eV; coupling 30.0 meV
EXAMPLE RESULTS
emission window 160.0 meV; absorption sum 320.0 meV
difference of windows 160.0 meV
occupation n, flat orbital, 0 K: 1.0000
total orbital spectral weight A_L+A_R: 1.6000 1/eV
electronic damping hbar*gamma: 0.02934 meV; ratio to quantum 7.33e-04
electronic lifetime 1/gamma: 22.44 ps
upward rate from ground state: 44.57 1/ns
downward rate from first rung: 89.14 1/ns
effective mode temperature: 669.7 K
elastic transmission 0.800; current 12.40 uA
BIAS TABLE: bias (V), n flat, n with energy-dependent orbital
  0.03  0.0000  0.0000
  0.04  0.0000  0.0000
  0.08  0.2500  0.2499
  0.12  0.5000  0.4995
  0.20  1.0000  0.9977
  0.30  1.6250  1.6179
NEGLECTED EFFECTS AT 0.20 V
energy-dependent orbital, 0 K: n 0.9977; at 4.2 K: n 0.9977
leads at 300 K, flat: n 1.1374; no bias: n 0.2704
widths 2:1, flat: n 0.8889
external lifetime 100 ps: n 0.8167; 10 ps: n 0.3083
mode softening by electrons: -0.460 meV
finite damping, change of (<x^2>-1)/2: -5.75e-05
same change at damping/quantum 0.01: -7.82e-04
rms level fluctuation: 52.0 meV
level shift for 1 eV repulsion, both spins, not self-consistent: 2.03 meV
probability of 25 or more quanta (1 eV): 2.98e-08
tests ok
```
